**Electrostatic deflection of 100 keV electrons: relativistic against Newtonian**

For a small deflection at equal kinetic energy T and equal field, the relativistic angle divided by the Newtonian angle is (1 + τ)/(1 + τ/2), where τ = T/(mc²), m is the electron mass and c the speed of light. The program integrates the full equations of motion in both mechanics through a deflector field with smooth fringes, and asserts that the ratio of the angles agrees with this formula to 1 part in 100,000 at 10 keV, 50 keV, 100 keV and 100 MeV. It also asserts the angles and landing shifts at 100 keV, the separate factors for sideways and forward momentum, the corrected voltage, and the return of the kinetic energy to its entry value. Symbolic algebra confirms the low-energy series and the limits 1 and 2. A finite-difference solution of Laplace's equation, with a linear potential assumed across the slots, gives the effective length of 20 mm. The output shows a ratio of 1.08913 at 100 keV, and landing shifts of 21.783 µm (relativistic) and 20.000 µm (Newtonian) for the example. It also sizes the effects of ignored slots, a stray magnetic field, an energy change of 1 eV and the finite angle.

## Verification by program

```python
"""Small electrostatic deflection of a fast electron.
Result under test: at equal kinetic energy T, field and geometry,
  (relativistic angle)/(Newtonian angle) = (1 + tau)/(1 + tau/2),
where tau = T/(m c^2), m = electron mass, c = speed of light.
The angle itself is e*integral(F dz)/(p v), F = transverse field on axis,
p = momentum, v = speed. Trajectories use lengths in mm, momenta in m c,
speeds in c, and forces in m c^2 per mm.
"""
import numpy as np
import sympy as sp
from scipy import constants
from scipy.integrate import solve_ivp
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import spsolve

REST_EV = constants.value("electron mass energy equivalent in MeV") * 1e6
PLATE_MM, SLOT_MM, GAP_MM = 18.0, 2.0, 4.0
DRIFT_MM, VOLTS, ENERGY_EV = 40.0, 20.0, 1.0e5
EFFECTIVE_MM = PLATE_MM + SLOT_MM
FRINGE_MM = 1.0  # softness of the field edges in the trajectory test


def angle_ratio(energy_ev):
    tau = energy_ev / REST_EV
    return (1 + tau) / (1 + tau / 2)


def trace(energy_ev, relativistic, volts=VOLTS):
    """Integrate the full equations of motion; return the state at the wafer.

    The force is the real and imaginary part of an analytic function of
    z + i x, hence free of curl and divergence, including the fringes.
    """
    tau = energy_ev / REST_EV
    p_start = np.sqrt((1 + tau)**2 - 1) if relativistic else np.sqrt(2 * tau)
    strength = volts / GAP_MM / REST_EV

    def slope(z, state):
        x, px, pz = state
        w = z + 1j * x
        force = 0.5 * strength * (np.tanh((w + EFFECTIVE_MM / 2) / FRINGE_MM)
                                  - np.tanh((w - EFFECTIVE_MM / 2) / FRINGE_MM))
        inertia = np.sqrt(1 + px**2 + pz**2) if relativistic else 1.0
        vz = pz / inertia
        return [px / pz, force.real / vz, force.imag / vz]

    run = solve_ivp(slope, (-DRIFT_MM, DRIFT_MM), [0.0, 0.0, p_start],
                    method="DOP853", rtol=1e-12, atol=1e-15, max_step=0.5)
    assert run.success
    x, px, pz = run.y[:, -1]
    p2 = px**2 + pz**2
    kinetic = np.sqrt(1 + p2) - 1 if relativistic else p2 / 2
    assert abs(kinetic / tau - 1) < 1e-8  # static field returns the energy
    return {"x": x, "px": px, "p": np.sqrt(p2), "angle": np.arctan2(px, pz)}


# Ratio of angles from trajectories, over a wide range of energies.
traced_ratio = {}
for energy in (1e4, 5e4, 1e5, 1e8):
    traced_ratio[energy] = (trace(energy, True)["angle"]
                            / trace(energy, False)["angle"])
    assert abs(traced_ratio[energy] / angle_ratio(energy) - 1) < 1e-5

# Angles, landing shifts and the two competing factors at the example energy.
tau = ENERGY_EV / REST_EV
ratio = angle_ratio(ENERGY_EV)
newton_angle = VOLTS / GAP_MM * EFFECTIVE_MM / (2 * ENERGY_EV)
pv_ev = ENERGY_EV * (ENERGY_EV + 2 * REST_EV) / (ENERGY_EV + REST_EV)
true_angle = VOLTS / GAP_MM * EFFECTIVE_MM / pv_ev
newton_run, true_run = trace(ENERGY_EV, False), trace(ENERGY_EV, True)
assert abs(newton_run["angle"] / newton_angle - 1) < 1e-5
assert abs(true_run["angle"] / true_angle - 1) < 1e-5
assert abs(newton_run["x"] / (DRIFT_MM * newton_angle) - 1) < 1e-5
assert abs(true_run["x"] / (DRIFT_MM * true_angle) - 1) < 1e-5
assert 0.085 < traced_ratio[1e5] - 1 < 0.095
impulse_factor = (1 + tau) / np.sqrt(1 + tau / 2)
momentum_factor = np.sqrt(1 + tau / 2)
assert abs(true_run["px"] / newton_run["px"] / impulse_factor - 1) < 1e-5
assert abs(true_run["p"] / newton_run["p"] / momentum_factor - 1) < 1e-5
finite_angle_error = abs(true_run["angle"] / true_angle - 1)

# The reduced voltage must restore the shift that Newton's formula promised.
corrected_volts = VOLTS / ratio
corrected_run = trace(ENERGY_EV, True, corrected_volts)
assert abs(corrected_run["x"] / (DRIFT_MM * newton_angle) - 1) < 1e-5

# Same deflector at two energies: the effective length cancels.
two_energy = trace(5e4, True)["angle"] / true_run["angle"]
two_energy_formula = 2 * angle_ratio(5e4) / angle_ratio(1e5)
assert abs(two_energy / two_energy_formula - 1) < 1e-5

# Symbolic derivation of pv from energy and momentum, then series and limits.
t = sp.symbols("t", positive=True)
p_symbol = sp.sqrt((1 + t)**2 - 1)
symbolic_ratio = sp.simplify(2 * t / (p_symbol * p_symbol / (1 + t)))
series = sp.series(symbolic_ratio, t, 0, 3).removeO()
assert sp.simplify(series - (1 + t / 2 - t**2 / 4)) == 0
assert sp.limit(symbolic_ratio, t, 0) == 1
assert sp.limit(symbolic_ratio, t, sp.oo) == 2

# Effective length from Laplace's equation between wide plates and tubes.
# The potential is odd in x, so only the half gap 0 < x < gap/2 is solved.
h = 0.1
nx = int(round(GAP_MM / 2 / h)) - 1
z_grid = np.arange(-199, 200) * h
nz = len(z_grid)
wall = (VOLTS / 2) * np.clip(
    (PLATE_MM / 2 + SLOT_MM - np.abs(z_grid)) / SLOT_MM, 0, 1)
second_x = diags([1, -2, 1], [-1, 0, 1], shape=(nx, nx))
second_z = diags([1, -2, 1], [-1, 0, 1], shape=(nz, nz))
laplacian = kron(second_x, identity(nz)) + kron(identity(nx), second_z)
source = np.zeros((nx, nz))
source[-1] = -wall
potential = spsolve(laplacian.tocsc(), source.ravel()).reshape(nx, nz)
axis_field = potential[0] / h
solved_length = axis_field.sum() * h / (VOLTS / GAP_MM)
assert abs(solved_length / EFFECTIVE_MM - 1) < 1e-3

# Stray magnetic field over the drift: exact circular arc, both polarities.
STRAY_MT = 0.05
pc_ev = np.sqrt(ENERGY_EV * (ENERGY_EV + 2 * REST_EV))
radius_mm = 1e3 * pc_ev / (constants.c * STRAY_MT * 1e-3)


def arc_shift(start_angle):
    end_sine = np.sin(start_angle) + DRIFT_MM / radius_mm
    return radius_mm * (np.cos(start_angle) - np.sqrt(1 - end_sine**2))


stray_shift = arc_shift(0.0)
half_difference = (arc_shift(true_angle) - arc_shift(-true_angle)) / 2
assert abs(half_difference / (DRIFT_MM * np.tan(true_angle)) - 1) < 1e-5
assert stray_shift > DRIFT_MM * true_angle

# Landing change for an energy change of 1 eV, from two trajectories.
SPREAD_EV = 1.0
spread_shift_nm = 1e6 * abs(trace(ENERGY_EV + SPREAD_EV, True)["x"]
                            - true_run["x"])

newton_shift_um = 1e3 * DRIFT_MM * newton_angle
true_shift_um = 1e3 * DRIFT_MM * true_angle
print(f"kinetic energy: {ENERGY_EV/1e3:.0f} keV")
print(f"electron rest energy: {REST_EV/1e3:.3f} keV")
print(f"tau = T/(m c^2): {tau:.5f}")
print(f"plate length: {PLATE_MM:.0f} mm")
print(f"slot width at each end: {SLOT_MM:.0f} mm")
print(f"gap between plates: {GAP_MM:.0f} mm")
print(f"voltage between plates: {VOLTS:.0f} V")
print(f"field between plates: {VOLTS/GAP_MM:.1f} V/mm")
print(f"effective length, formula: {EFFECTIVE_MM:.3f} mm")
print(f"effective length, Laplace solution: {solved_length:.3f} mm")
print(f"deflector centre to wafer: {DRIFT_MM:.0f} mm")
print(f"p v, Newtonian (2T): {2*ENERGY_EV/1e3:.3f} keV")
print(f"p v, relativistic: {pv_ev/1e3:.3f} keV")
print(f"speed, Newtonian: {np.sqrt(2*tau):.4f} c")
print(f"speed, relativistic: {pv_ev/pc_ev:.4f} c")
print(f"impulse factor: {impulse_factor:.4f}")
print(f"forward momentum factor: {momentum_factor:.4f}")
print(f"angle ratio, formula: {ratio:.5f}")
print(f"angle ratio, trajectories: {traced_ratio[1e5]:.5f}")
print(f"excess of true deflection: {100*(ratio-1):.2f} percent")
print(f"excess from first series term: {100*tau/2:.2f} percent")
print(f"excess from two series terms: {100*(tau/2-tau**2/4):.2f} percent")
print(f"angle, Newtonian: {1e3*newton_angle:.4f} mrad")
print(f"angle, relativistic: {1e3*true_angle:.4f} mrad")
print(f"landing shift, Newtonian: {newton_shift_um:.3f} um")
print(f"landing shift, relativistic: {true_shift_um:.3f} um")
print(f"difference of shifts: {true_shift_um-newton_shift_um:.3f} um")
print(f"corrected voltage: {corrected_volts:.3f} V")
for energy in (1e4, 5e4, 1e8):
    print(f"angle ratio at {energy/1e3:.0f} keV: {angle_ratio(energy):.4f}")
print("angle at 50 keV over angle at 100 keV, Newtonian: "
      f"{1e5/5e4:.4f}")
print("angle at 50 keV over angle at 100 keV, relativistic: "
      f"{two_energy:.4f}")
print("angle lost if slots are ignored: "
      f"{100*(1-PLATE_MM/EFFECTIVE_MM):.1f} percent")
print(f"stray magnetic field, rough: {STRAY_MT:.2f} mT")
print(f"orbit radius in stray field: {radius_mm/1e3:.2f} m")
print(f"landing offset from stray field: {1e3*stray_shift:.1f} um")
print(f"half difference of landings at +V and -V: {1e3*half_difference:.3f} um")
print(f"energy change considered, rough: {SPREAD_EV:.0f} eV")
print(f"landing change for that energy change: {spread_shift_nm:.2f} nm")
print(f"relative finite-angle correction: {finite_angle_error:.1e}")
print("tests ok")
```

It prints:

```
kinetic energy: 100 keV
electron rest energy: 510.999 keV
tau = T/(m c^2): 0.19570
plate length: 18 mm
slot width at each end: 2 mm
gap between plates: 4 mm
voltage between plates: 20 V
field between plates: 5.0 V/mm
effective length, formula: 20.000 mm
effective length, Laplace solution: 20.000 mm
deflector centre to wafer: 40 mm
p v, Newtonian (2T): 200.000 keV
p v, relativistic: 183.633 keV
speed, Newtonian: 0.6256 c
speed, relativistic: 0.5482 c
impulse factor: 1.1412
forward momentum factor: 1.0478
angle ratio, formula: 1.08913
angle ratio, trajectories: 1.08913
excess of true deflection: 8.91 percent
excess from first series term: 9.78 percent
excess from two series terms: 8.83 percent
angle, Newtonian: 0.5000 mrad
angle, relativistic: 0.5446 mrad
landing shift, Newtonian: 20.000 um
landing shift, relativistic: 21.783 um
difference of shifts: 1.783 um
corrected voltage: 18.363 V
angle ratio at 10 keV: 1.0097
angle ratio at 50 keV: 1.0466
angle ratio at 100000 keV: 1.9899
angle at 50 keV over angle at 100 keV, Newtonian: 2.0000
angle at 50 keV over angle at 100 keV, relativistic: 1.9220
angle lost if slots are ignored: 10.0 percent
stray magnetic field, rough: 0.05 mT
orbit radius in stray field: 22.35 m
landing offset from stray field: 35.8 um
half difference of landings at +V and -V: 21.783 um
energy change considered, rough: 1 eV
landing change for that energy change: 0.20 nm
relative finite-angle correction: 7.9e-08
tests ok
```
